# Static skin effect in a compensated metal plate: two derivations

In a strong magnetic field a closed orbit carries an electron nowhere, while an orbit that keeps striking a surface carries it along that surface. This guide turns that contrast into a conductance, twice. Stop at each **Predict** and commit to an answer before reading on.

## The model shared by both routes

The plate fills $0<y<d$. The field $B$ lies in the plane, along $z$, and the current flows along $x$, normal to $B$. The electric field $E$ along $x$ is uniform.

- The metal has one electron pocket and one hole pocket of equal density. Both are circular cylinders with axes along $B$, equal speed $v$ and equal density of states $g$ per volume at the Fermi level.
- States in both pockets are described as electron states of charge $-e$. Their velocity is $(v\cos\theta, v\sin\theta)$, with $\dot\theta=+\omega$ in one pocket and $\dot\theta=-\omega$ in the other.
- A bulk collision occurs at rate $1/\tau$ and sends the electron to any angle in either pocket with equal probability.
- At a surface a fraction $p$ reflects specularly within its pocket. The rest is emitted diffusely, into both pockets equally.

Write $r=v/\omega$ for the cyclotron radius (the $r_c$ of the usual notation), $l=v\tau$ for the mean free path and $\gamma=r/l$. The premises are $\gamma\ll1$ and $r\ll d$. Since $d>2r$, no orbit touches both faces.

The zero-field bulk conductivity of the two pockets together is $\sigma_0=e^2g\,vl$. Let $G$ be the plate's conductance for unit length along $x$ and unit width along $z$. The ratio $h=G/\sigma_0$ is a length: the thickness of zero-field bulk metal that would conduct equally well.

**Predict:** does a transverse (Hall) field build up along $y$?

No. The mirror operation $v_x\to-v_x$ exchanges the two pockets and reverses the driving term. The pockets' charge deviations therefore cancel, and so do their charge currents along $y$.

## Route 1: solve the Boltzmann equation orbit by orbit

### Step 1. The equation

Write the distribution as $f=f_0-(\partial f_0/\partial\varepsilon)\,\psi$ with $\psi=-eE\Lambda$, where $\Lambda$ is a length. For the pocket with $\dot\theta=+\omega$, the steady linear Boltzmann equation along an orbit is

$$\omega\frac{d\Lambda}{d\theta}+\frac{\Lambda}{\tau}=v\cos\theta .$$

The term for scattering back in is absent because it contains the average of $\Lambda$ over both pockets, which the mirror symmetry makes zero. For the same reason diffusely emitted electrons start with $\Lambda=0$.

Both pockets contribute equally to the current, so

$$h=\int_0^d dy\int\frac{d\theta}{2\pi}\,\frac{2v_x\Lambda}{vl}.$$

### Step 2. Sort the orbits by their centres

The orbit is $y=Y-r\cos\theta$, where $Y$ is the height of its centre. At fixed $\theta$, $dy=dY$, so the integral may be taken over centres.

**Predict:** which centres belong to orbits that strike the face $y=0$?

Those with $-r<Y<r$. Set $Y=-r\cos\beta$ with $0<\beta<\pi$, and $u=\theta-\pi$. The part of the circle inside the metal is the arc $-\beta<u<\beta$. Such an orbit stays within $2r$ of the face.

### Step 3. Closed orbits

With $v_x=-v\cos u$ the equation becomes $d\Lambda/du+\gamma\Lambda=-r\cos u$. Its periodic solution is

$$\Lambda_1=-r\,\frac{\gamma\cos u+\sin u}{1+\gamma^2}.$$

Averaging $2v_x\Lambda_1/(vl)$ over the circle gives $\gamma^2/(1+\gamma^2)$. Closed orbits have centres in a range $d-2r$, so they contribute $(d-2r)\gamma^2/(1+\gamma^2)$ to $h$.

### Step 4. Skipping orbits

On an arc, a decaying term is added: $\Lambda=\Lambda_1+Ce^{-\gamma u}$. Specular reflection takes the end of an arc, $u=\beta$, back to its start, $u=-\beta$. The boundary condition is therefore $\Lambda(-\beta)=p\,\Lambda(\beta)$, which yields

$$C=r\,\frac{(1-p)\gamma\cos\beta-(1+p)\sin\beta}{(1+\gamma^2)\left(e^{\gamma\beta}-p\,e^{-\gamma\beta}\right)}.$$

**Predict:** what does the $\Lambda_1$ part contribute on the arcs?

With $dY=r\sin\beta\,d\beta$, one face gives

$$\frac{r}{\pi l}\int_0^\pi\sin\beta\,d\beta\;\frac{r\gamma(\beta+\sin\beta\cos\beta)}{1+\gamma^2}=\frac{r\gamma^2}{1+\gamma^2}.$$

Two faces restore the missing $2r$ of Step 3. The bulk term is thus $d\gamma^2/(1+\gamma^2)$, which tends to $d\,r^2/l^2$, and the $C$ term is the whole surface addition.

### Step 5. Small $\gamma$

Define $\kappa=(1-p)/(1+p)$. To leading order the bracket in the denominator of $C$ is $(1-p)+(1+p)\gamma\beta$, so

$$C\to-\frac{r\sin\beta}{\kappa+\gamma\beta}.$$

The factor $e^{-\gamma u}$ tends to 1, and $\int_{-\beta}^{\beta}\cos u\,du=2\sin\beta$. One face then adds

$$\boxed{\;G_s=\sigma_0\,\frac{2r^2}{\pi}\int_0^\pi\frac{\sin^3\beta\,d\beta}{\beta r+\kappa l}\;}$$

and the plate with two equal faces has $G=\sigma_0\,d\,r^2/l^2+2G_s$.

## Route 2: count the steps of a random walk

This route applies no electric field. It follows electrons in equilibrium and uses the Einstein relation: conductivity equals $e^2$ times the total density of states, $2g$, times the diffusion coefficient along $x$.

### Step 1. Why squared steps can be added

Call a bulk collision or a diffuse reflection a *reset*.

**Predict:** are the displacements before and after a reset correlated?

They are not. A reset chooses either pocket with equal probability, and the mirror-image orbits have opposite displacements along $x$. The mean next displacement is zero whatever came before, so mean squares add.

Let $M$ be half the sum of squared displacements per unit time, summed over the plate with weight $dy\,d\theta/2\pi$. Then $G=2e^2gM$, and $h=2M/(vl)$.

### Step 2. The interior

During a time $t$ on a closed orbit the displacement is $r[\sin(\theta+\omega t)-\sin\theta]$. Its mean square over $\theta$ is $r^2(1-\cos\omega t)$. Averaging over the exponentially distributed free time gives

$$\langle\Delta x^2\rangle=r^2\,\frac{(\omega\tau)^2}{1+(\omega\tau)^2}\to r^2 .$$

The walk takes one step of order $r$ per time $\tau$. Hence $M=d\,r^2/(2\tau)$ and $h=d\,r^2/l^2$, the bulk term of Route 1. Leaving out the strips without closed orbits would change this by $2r\gamma^2$, which is at most a fraction of order $\gamma$ of the surface term found below.

### Step 3. The surface

An arc of half-angle $\beta$ advances the electron by its chord, $2r\sin\beta$.

**Predict:** do successive specular arcs cancel or accumulate?

They accumulate, because within one pocket every chord points the same way. The walk therefore takes long steps of $N$ chords.

An arc lasts $2\beta/\omega$, so it passes without a bulk collision with probability $e^{-2\gamma\beta}$. The chance that another arc follows without a reset is $w=p\,e^{-2\gamma\beta}$. Here each bulk collision is booked at the end of its arc, and the next orbit is counted from the start of its own arc. This shifts each adjoining displacement by a length of order $r$. Bulk collisions interrupt a share of order $\gamma$ of the arcs, and a chain has a length of order $r/(1-w)$. The summed squares thus change by a relative amount of order $\gamma$, which vanishes in the limit taken here.

The chain length $N$ is geometrically distributed, with

$$\langle N^2\rangle=\frac{1+w}{(1-w)^2}.$$

In equilibrium, arcs leave the face at the rate $v\sin\beta\,d\beta/2\pi$ in the weight used for $M$. A share $1-w$ of them starts a new chain. Therefore

$$M_s=\frac12\int_0^\pi\frac{d\beta}{2\pi}\,v\sin\beta\,(1-w)\,(2r\sin\beta)^2\langle N^2\rangle
=\frac{vr^2}{\pi}\int_0^\pi\sin^3\beta\,\frac{1+w}{1-w}\,d\beta .$$

### Step 4. Compare with Route 1

Expanding to first order in $\gamma$,

$$\frac{1-w}{1+w}=\kappa+\gamma\beta\,(1-\kappa^2).$$

**Predict:** can the $\kappa^2$ be dropped?

Yes. It changes the sum by $\gamma\beta\kappa^2$, which is at most $\gamma\beta$ times the term $\kappa$ already present. Replacing the right side by $\kappa+\gamma\beta$ and using $G_s=2\sigma_0M_s/(vl)$ reproduces the boxed formula.

## Reading the result

**A simple estimate.** Since $\beta\le\pi$ and $\kappa\le1-p$, the boxed expression is at least $8/(3\pi^2)$ times $\sigma_0r^2/[r+(1-p)l]$. Also, $\sin^3\beta/(\beta r+\kappa l)\le\sin^2\beta/(r+\kappa l)$, because $\sin\beta$ exceeds neither $\beta$ nor 1. With $\kappa\ge(1-p)/2$ the expression is at most twice that estimate. Hence, up to a factor of order one,

$$G_s\sim\frac{\sigma_0\,r^2}{r+(1-p)\,l}.$$

**Diffuse faces, $p=0$.** The integral of $\sin^3\beta$ is $4/3$, so as $\gamma\to0$

$$2G_s=\frac{16}{3\pi}\,\sigma_0\frac{r^2}{l}.$$

This exceeds the bulk term when $d<16l/(3\pi)$, that is, when $d$ is below 1.70 $l$. The condition $d<l$ is therefore sufficient. Raising $p$ lowers $\kappa$ and increases $G_s$, so it suffices for every $p$.

**Specular faces, $p=1$.** Here $\kappa=0$ and

$$2G_s=\frac{4J}{\pi}\,\sigma_0 r,\qquad J=\int_0^\pi\frac{\sin^3\beta}{\beta}\,d\beta .$$

The value of $J$ is 0.970. The surface term dominates when $d<(4J/\pi)\,l^2/r$.

**Predict:** how does the resistivity $\rho=d/G$ then depend on $B$?

Since $r\propto1/B$, a current dominated by specular faces gives $\rho\propto B$. With diffuse faces both terms fall as $1/B^2$, so $\rho\propto B^2$, but with a smaller coefficient than in the bulk. For fixed $p<1$ the linear law needs $\kappa l\ll r$ as well as surface dominance. A field strong enough to make $r\ll\kappa l$ brings back the quadratic law.

## What each route assumes

| | Route 1: Boltzmann equation | Route 2: random walk |
|---|---|---|
| Starting point | Linear response to a uniform static field | Equilibrium motion and the Einstein relation |
| Role of pocket symmetry | Removes the scattering-in term and the Hall field | Removes correlations between successive steps |
| Surface | Boundary condition on $\Lambda$ | Probability $p$ of continuing a chain |
| Use of $\gamma\ll1$ | Taken after solving for finite $\gamma$ | Used earlier, to book collisions at the ends of arcs |

Both routes assume degenerate carriers on classical orbits, elastic scattering, equal cylindrical pockets, equal scattering within and between pockets, and a $p$ independent of angle. The numerical coefficients belong to this model.

## Worked example: a model single-crystal plate

Take $B=$ 2 T and a temperature of 1.5 K. The plate is a model metal with assumed values: pocket radius 5 nm⁻¹, effective mass 0.5 electron masses, mean free path 0.3 mm and thickness 0.1 mm. The partly specular case uses an assumed $p=$ 0.9.

The cyclotron radius is $r=\hbar k_F/(eB)$, or 1.65 µm, and $\gamma$ is 0.00549. Both the thermal energy and the Landau level spacing $\hbar\omega$ are below a thousandth of the Fermi energy, in line with the degenerate, classical-orbit premises.

**Predict:** the plate is thinner than $l$. Which term wins with fully diffuse faces?

The surface term does. The bulk term in $h$ is 3.01 nm, while two diffuse faces add 15.3 nm. The leading-order formulas give, with $\rho_0=1/\sigma_0$:

| $p$ | Surface part of $h$ (nm) | $\rho/\rho_0$ | Factor in $\rho$ when $B$ doubles |
|---|---|---|---|
| 0 | 15.3 | 5460 | 4.00 |
| 0.9 | 251 | 394 | 3.73 |
| 1 | 2030 | 49.1 | 2.00 |

Without the surface terms $\rho/\rho_0$ would be 3.32 × 10⁴. For all three values of $p$, integrating the finite-$\gamma$ solution of Route 1 gives a total $h$ within 2 percent of the leading-order value.

The last column shows the change of law: quadratic for diffuse faces and close to linear for specular ones.